**Sparse nodal analysis of a series-parallel battery pack**

The program solves $AGA^Tv=s-AGE$ for node voltages $v$, where $A$ is the incidence matrix, $G$ holds the branch conductances, $E$ the emfs and $s$ the injected currents, and it advances each state of charge $z$ by $dz/dt=-i/Q$, with $i$ the cell current and $Q$ the capacity. It asserts current balance at every node and total power balance, and agreement with loop currents and with Thevenin reduction of random series-parallel trees. It also asserts second-order convergence in time, the stability of the midpoint step where the explicit step grows, the late sharing of current by capacity when the voltage curve has constant slope, and the leading energy defect of a step. In the 24-cell example the error ratio on halving the step is 4.003, and the energy account of a 2400 s discharge closes to 0.54 J in 1114 kJ. An aged cell's current rises from 2.75 A to 4.15 A as sharing passes from conductance towards capacity. The program asserts a smaller current spread for diagonal terminals than for terminals on the same side, but the two printed values agree to four decimals, so placement has no practical effect on the spread in this pack. The closing estimates show that slow polarization and temperature-dependent resistance change the cell heat by +39 % and −20 %, far more than the time step does.

## Check in Python

```python
"""
Resistive battery pack solved by sparse nodal analysis.

Result under test: with incidence matrix A (+1 at the tail, -1 at the head of a
branch), conductances G = 1/R, emfs E and injected node currents s (sum zero),
    A G A^T v = s - A G E,     i = G (A^T v + E)
gives currents i that obey Kirchhoff's current law at every node and
    sum(E i) = sum(R i^2) + load power.
States of charge z obey dz/dt = -i/Q (Q = capacity in coulomb).  One step dt is
a nodal solve with cell resistance R + U'(z) dt/(2 Q); it is second order.
U(z) is the open-circuit voltage.  Cells are stored first in each branch list,
tail = negative terminal, head = positive terminal; node 0 is grounded.
Internal units: volt, ampere, ohm, coulomb, second, joule, kelvin.
"""
from collections import namedtuple
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp
from scipy.linalg import null_space
from scipy.sparse.linalg import spsolve

Net = namedtuple("Net", "tail head res n_nodes n_cells pos")
KB_EV = constants.k / constants.e


def ocv(z):
    return 3.45 + 0.75 * z - 0.45 * np.exp(-20 * z)


def ocv_slope(z):
    return 0.75 + 9.0 * np.exp(-20 * z)


def ocv_curvature(z):
    return -180.0 * np.exp(-20 * z)


def linear_ocv(z):
    return 3.45 + 0.75 * z


def linear_slope(z):
    return np.full_like(z, 0.75)


def incidence(net):
    n_b = len(net.tail)
    k = np.arange(n_b)
    data = np.concatenate([np.ones(n_b), -np.ones(n_b)])
    rows = np.concatenate([net.tail, net.head])
    return sparse.csc_matrix((data, (rows, np.concatenate([k, k]))),
                             shape=(net.n_nodes, n_b))


def injection(net, load):
    s = np.zeros(net.n_nodes)
    s[0] += load
    s[net.pos] -= load
    return s


def nodal_matrix(net, res):
    a = incidence(net)
    return (a @ sparse.diags(1 / res) @ a.T).tocsc()


def solve(net, emf, res, load):
    a = incidence(net)
    rhs = injection(net, load) - a @ (emf / res)
    v = np.zeros(net.n_nodes)
    v[1:] = spsolve(nodal_matrix(net, res)[1:, 1:], rhs[1:])
    return v, (a.T @ v + emf) / res


def cell_emf(net, values):
    emf = np.zeros(len(net.tail))
    emf[:net.n_cells] = values
    return emf


def advance(net, res, cap, z, load, dt, theta=0.5, u=ocv, du=ocv_slope):
    """theta = 0 is the explicit Euler step, theta = 1/2 the second-order one."""
    step_res = res.copy()
    step_res[:net.n_cells] += theta * du(z) * dt / cap
    v, i = solve(net, cell_emf(net, u(z)), step_res, load)
    return z - i[:net.n_cells] * dt / cap, v, i


def build_pack(r_cell, r_weld, r_strip, diagonal=True):
    """r_cell[s, p]: cell p of series group s; plates are chains of strips."""
    n_s, n_p = r_cell.shape
    tail, head, res = [], [], []
    post0 = (n_s + 1) * n_p
    for s in range(n_s):
        for p in range(n_p):
            tail.append(s * n_p + p)
            head.append(post0 + s * n_p + p)
            res.append(r_cell[s, p])
    for s in range(n_s):
        for p in range(n_p):
            tail.append(post0 + s * n_p + p)
            head.append((s + 1) * n_p + p)
            res.append(r_weld)
    for s in range(n_s + 1):
        for p in range(n_p - 1):
            tail.append(s * n_p + p)
            head.append(s * n_p + p + 1)
            res.append(r_strip)
    pos = n_s * n_p + (n_p - 1 if diagonal else 0)
    return Net(np.array(tail), np.array(head), np.array(res),
               post0 + n_s * n_p, n_s * n_p, pos)


def balances(net, emf, res, load, v, i):
    """Largest node current defect, and source power, heat, load power."""
    out = np.zeros(net.n_nodes)
    np.add.at(out, net.tail, i)
    np.add.at(out, net.head, -i)
    out[0] -= load
    out[net.pos] += load
    return (np.abs(out).max(), np.sum(emf * i), np.sum(res * i**2),
            load * (v[net.pos] - v[0]))


# ---------- hand example: two unequal cells in parallel ----------
pair = Net(np.array([0, 0]), np.array([1, 1]), np.array([0.020, 0.030]), 2, 2, 1)
pair_emf = np.array([4.0, 3.9])
pair_v, pair_i = solve(pair, pair_emf, pair.res, 5.0)
pair_bal = balances(pair, pair_emf, pair.res, 5.0, pair_v, pair_i)
assert abs(pair_bal[1] - pair_bal[2] - pair_bal[3]) < 1e-10

# ---------- random series-parallel trees against Thevenin reduction ----------
rng = np.random.default_rng(4)
tree_error = 0.0
for trial in range(20):
    edges, counter = [], [2]

    def grow(neg, pos, depth):
        if depth == 0:
            e = rng.uniform(3.4, 4.2) if rng.random() < 0.7 else 0.0
            r = rng.uniform(0.001, 0.05)
            edges.append((neg, pos, e, r))
            return e, r
        if rng.random() < 0.5:
            mid = counter[0]
            counter[0] += 1
            e1, r1 = grow(neg, mid, depth - 1)
            e2, r2 = grow(mid, pos, depth - 1)
            return e1 + e2, r1 + r2
        e1, r1 = grow(neg, pos, depth - 1)
        e2, r2 = grow(neg, pos, depth - 1)
        g = 1 / r1 + 1 / r2
        return (e1 / r1 + e2 / r2) / g, 1 / g

    e_th, r_th = grow(0, 1, 6)
    t, h, e, r = (np.array(x) for x in zip(*edges))
    tree = Net(t, h, r, counter[0], len(r), 1)
    tv, ti = solve(tree, e, r, 7.0)
    tree_error = max(tree_error, abs(tv[1] - (e_th - 7.0 * r_th)))
assert tree_error < 1e-9

# ---------- the example pack ----------
N_S, N_P, LOAD, T0 = 4, 6, 30.0, 298.15
R_FRESH, R_AGED, R_WELD, R_STRIP = 0.025, 0.050, 0.0002, 0.0002
Q_FRESH, Q_AGED = 5.0 * 3600, 4.0 * 3600
HEAT_CAP = 70.0            # J/K per cell, rough
DT, STEPS = 30.0, 80
aged, mate, low = 1 * N_P + 3, 1 * N_P + 2, 2 * N_P + 1
r_cells = np.full(N_S * N_P, R_FRESH)
r_cells[aged] = R_AGED
cap = np.full(N_S * N_P, Q_FRESH)
cap[aged] = Q_AGED
z_start = np.full(N_S * N_P, 0.90)
z_start[low] = 0.80
pack = build_pack(r_cells.reshape(N_S, N_P), R_WELD, R_STRIP)
nc = pack.n_cells
emf0 = cell_emf(pack, ocv(z_start))
v0, i0 = solve(pack, emf0, pack.res, LOAD)
kcl0, source0, heat0, out0 = balances(pack, emf0, pack.res, LOAD, v0, i0)
assert kcl0 < 1e-8
assert abs(source0 - heat0 - out0) < 1e-8 * source0

# loop-current solution: Kirchhoff's voltage law on a basis of closed loops
a_dense = incidence(pack).toarray()
loops = null_space(a_dense)
i_part = np.linalg.lstsq(a_dense, injection(pack, LOAD), rcond=None)[0]
admit = loops @ np.linalg.solve(loops.T @ (pack.res[:, None] * loops), loops.T)


def loop_currents(emf):
    return i_part + admit @ (emf - pack.res * i_part)


loop_error = np.abs(loop_currents(emf0) - i0).max()
assert loop_error < 1e-8

# null vectors of the ungrounded matrix count the connected pieces
keep = np.ones(len(pack.tail), bool)
keep[nc + N_P:nc + 2 * N_P] = False       # cut all welds of the second group
zero_whole = np.sum(np.linalg.eigvalsh(a_dense @ a_dense.T) < 1e-9)
a_cut = a_dense[:, keep]
zero_cut = np.sum(np.linalg.eigvalsh(a_cut @ a_cut.T) < 1e-9)
assert zero_whole == 1 and zero_cut == 2
assert np.linalg.eigvalsh(nodal_matrix(pack, pack.res)[1:, 1:].toarray())[0] > 0

# ---------- rest: circulating current into the low cell ----------
v_r, i_r = solve(pack, emf0, pack.res, 0.0)
kcl_r, source_r, heat_r, _ = balances(pack, emf0, pack.res, 0.0, v_r, i_r)
assert abs(source_r - heat_r) < 1e-7
gap = ocv(0.90) - ocv(0.80)
ideal_rest = -gap / ((R_FRESH + R_WELD) * (1 + 1 / (N_P - 1)))
assert abs(i_r[low] / ideal_rest - 1) < 0.05   # strips are small, not zero

# ---------- terminal placement with identical cells ----------
spread = {}
for diagonal in (True, False):
    same = build_pack(np.full((N_S, N_P), R_FRESH), R_WELD, R_STRIP, diagonal)
    _, i_same = solve(same, cell_emf(same, ocv(0.9)), same.res, LOAD)
    spread[diagonal] = np.ptp(i_same[:nc])
assert spread[True] < spread[False]

# ---------- order of the time step, against an accurate integrator ----------
ref = solve_ivp(lambda t, z: -loop_currents(cell_emf(pack, ocv(z)))[:nc] / cap,
                (0, 600), z_start, method="DOP853", rtol=1e-11, atol=1e-13)
step_err = []
for dt in (60.0, 30.0):
    z = z_start.copy()
    for _ in range(round(600 / dt)):
        z, _, _ = advance(pack, pack.res, cap, z, LOAD, dt)
    step_err.append(np.abs(z - ref.y[:, -1]).max())
order_ratio = step_err[0] / step_err[1]
assert 3.5 < order_ratio < 4.5

# ---------- energy defect of one step where the voltage curve bends ----------
z_a = np.full(nc, 0.15)
z_b, v_s, i_s = advance(pack, pack.res, cap, z_a, LOAD, 6.0)
released = sum(cap[k] * quad(ocv, z_b[k], z_a[k])[0] for k in range(nc))
used = 6.0 * (np.sum(pack.res * i_s**2) + LOAD * (v_s[pack.pos] - v_s[0]))
defect = released - used
defect_law = np.sum(i_s[:nc] * 6.0 * ocv_curvature(z_a) * (z_b - z_a)**2 / 6)
assert abs(defect / defect_law - 1) < 0.03     # next Taylor term is about 1 %

# ---------- stability of explicit and second-order steps ----------
rates = np.linalg.eigvals(admit[:nc, :nc] * 0.75 / cap[:, None]).real
dt_limit = 2 / rates.max()
growth = {}
for theta in (0.0, 0.5):
    z = 0.5 + 0.01 * np.random.default_rng(1).standard_normal(nc)
    sizes = []
    for _ in range(40):
        _, i_now = solve(pack, cell_emf(pack, linear_ocv(z)), pack.res, 0.0)
        sizes.append(np.abs(i_now[:nc]).max())
        z, _, _ = advance(pack, pack.res, cap, z, 0.0, 1.2 * dt_limit, theta,
                          linear_ocv, linear_slope)
    growth[theta] = sizes[-1] / sizes[0]
assert growth[0.0] > 100 and growth[0.5] < 1e-6

# ---------- late sharing law for a constant slope ----------
z = z_start.copy()
for _ in range(80):
    z, _, i_late = advance(pack, pack.res, cap, z, LOAD, 300.0, 0.5,
                           linear_ocv, linear_slope)
share = LOAD * cap.reshape(N_S, N_P) / cap.reshape(N_S, N_P).sum(1)[:, None]
assert np.abs(i_late[:nc] - share.ravel()).max() < 1e-6


# ---------- the discharge ----------
def discharge(res0, activation_ev=0.0):
    z, temp = z_start.copy(), np.full(nc, T0)
    cell_heat = link_heat = delivered = 0.0
    history, worst_kcl = [], 0.0
    for n in range(STEPS + 1):
        res = res0.copy()
        res[:nc] *= np.exp(activation_ev / KB_EV * (1 / temp - 1 / T0))
        emf = cell_emf(pack, ocv(z))
        v, i = solve(pack, emf, res, LOAD)
        kcl, src, heat, out = balances(pack, emf, res, LOAD, v, i)
        assert abs(src - heat - out) < 1e-8 * src
        worst_kcl = max(worst_kcl, kcl)
        history.append((v[pack.pos] - v[0], i, z.copy()))
        if n == STEPS:
            break
        z, v, i = advance(pack, res, cap, z, LOAD, DT)
        joule = res * i**2 * DT
        cell_heat += joule[:nc].sum()
        link_heat += joule[nc:].sum()
        delivered += LOAD * (v[pack.pos] - v[0]) * DT
        temp += joule[:nc] / HEAT_CAP
    return history, cell_heat, link_heat, delivered, temp - T0, worst_kcl


hist, q_cell, q_link, w_out, rise, worst_kcl = discharge(pack.res)
z_end = hist[-1][2]
stored = sum(cap[k] * quad(ocv, z_end[k], z_start[k])[0] for k in range(nc))
energy_gap = stored - q_cell - q_link - w_out
assert abs(energy_gap) < 1e-6 * stored
group_charge = (cap * (z_start - z_end)).reshape(N_S, N_P).sum(1)
assert np.abs(group_charge - LOAD * DT * STEPS).max() < 1e-5
assert worst_kcl < 1e-8 and 0 < z_end.min() and z_end.max() < 1
aged_share = share.ravel()[aged]
assert abs(hist[-1][1][aged] - aged_share) < abs(hist[0][1][aged] - aged_share)

# ---------- neglected effects ----------
slow_res = pack.res.copy()
slow_res[:nc] += 0.010                     # fully developed diffusion drop, rough
h_slow, q_slow = discharge(slow_res)[:2]
h_warm, q_warm, _, _, rise_warm, _ = discharge(pack.res, 0.2)
i_mean = LOAD / N_P
entropic = T0 * 1e-4 * i_mean              # |dU/dT| = 0.1 mV/K, rough
x_ct = i_mean * 0.005 / (2 * KB_EV * T0)   # 5 mOhm charge-transfer part, rough
ct_drop = 1 - np.arcsinh(x_ct) / x_ct
strip_geometry = 1.7e-8 * 0.022 / (0.010 * 0.0002)

# ---------- a large pack ----------
big = build_pack(np.full((96, 40), R_FRESH), R_WELD, R_STRIP)
big_emf = cell_emf(big, ocv(rng.uniform(0.85, 0.90, big.n_cells)))
big_v, big_i = solve(big, big_emf, big.res, 200.0)
big_kcl, b_src, b_heat, b_out = balances(big, big_emf, big.res, 200.0, big_v, big_i)
assert big_kcl < 1e-4 and abs(b_src - b_heat - b_out) < 1e-7 * b_src
big_nnz = nodal_matrix(big, big.res)[1:, 1:].nnz

print(f"pair: emfs {pair_emf[0]:.1f}, {pair_emf[1]:.1f} V; R "
      f"{pair.res[0]*1e3:.0f}, {pair.res[1]*1e3:.0f} mOhm; load 5 A")
print(f"pair: voltage {pair_v[1]:.4f} V, currents {pair_i[0]:.4f}, {abs(pair_i[1]):.4f} A")
print(f"pair: source, heat, load power {pair_bal[1]:.3f}, {pair_bal[2]:.3f}, {pair_bal[3]:.3f} W")
print(f"random trees: largest voltage error {tree_error:.1e} V")
print(f"pack: {N_S} series x {N_P} parallel, {pack.n_nodes} nodes, "
      f"{len(pack.tail)} branches, {loops.shape[1]} loops")
print(f"R fresh, aged, weld, strip: {R_FRESH*1e3:.1f}, {R_AGED*1e3:.1f}, "
      f"{R_WELD*1e3:.2f}, {R_STRIP*1e3:.2f} mOhm")
print(f"copper strip 22 x 10 x 0.2 mm: {strip_geometry*1e3:.3f} mOhm")
print(f"capacity fresh, aged: {Q_FRESH/3600:.1f}, {Q_AGED/3600:.1f} Ah; load {LOAD:.0f} A")
print(f"start charge normal, low cell: {z_start[0]:.2f}, {z_start[low]:.2f}; "
      f"OCV {ocv(0.9):.4f}, {ocv(0.8):.4f} V")
print(f"null vectors: whole pack {zero_whole}, cut pack {zero_cut}")
print(f"nodal minus loop currents, largest: {loop_error:.1e} A")
print(f"start: source {source0:.4f} W, heat {heat0:.4f} W, load {out0:.4f} W")
print(f"start: largest strip current {np.abs(i0[2*nc:]).max():.3f} A, "
      f"its heat {R_STRIP*np.abs(i0[2*nc:]).max()**2:.4f} W")
print(f"rest: low-cell current {i_r[low]:.4f} A (ideal plates {ideal_rest:.4f} A), "
      f"heat {heat_r:.4f} W")
print(f"identical cells, current spread: diagonal terminals {spread[True]:.4f} A, "
      f"same side {spread[False]:.4f} A")
print(f"step error in charge at 600 s: dt 60 s {step_err[0]:.2e}, "
      f"dt 30 s {step_err[1]:.2e}, ratio {order_ratio:.3f}")
print(f"one 6 s step at charge 0.15: energy defect {defect:.4e} J, law {defect_law:.4e} J")
print(f"explicit step limit at slope 0.75 V: {dt_limit:.1f} s")
print(f"at 1.2 x limit, current growth over 39 steps: explicit {growth[0.0]:.1e}, "
      f"second-order {growth[0.5]:.1e}")
print(f"discharge: step {DT:.0f} s, {STEPS} steps")
print("time s | pack V | aged A | neighbour A | low A")
for n in range(0, STEPS + 1, 20):
    vt, it, _ = hist[n]
    print(f"{n*DT:6.0f} | {vt:.4f} | {it[aged]:.4f} | {it[mate]:.4f} | {it[low]:.4f}")
print(f"capacity share of aged cell: {aged_share:.4f} A")
print(f"end charge: aged {z_end[aged]:.4f}, neighbour {z_end[mate]:.4f}, "
      f"low {z_end[low]:.4f}, first cell {z_end[0]:.4f}")
print(f"energy: stored drop {stored/1e3:.4f} kJ, delivered {w_out/1e3:.4f} kJ")
print(f"energy: cell heat {q_cell/1e3:.4f} kJ, link heat {q_link/1e3:.4f} kJ, "
      f"gap {energy_gap:.2e} J")
print(f"charge through each group: {group_charge[0]/3600:.4f} Ah; "
      f"worst node current defect {worst_kcl:.1e} A")
print(f"adiabatic rise ({HEAT_CAP:.0f} J/K per cell): first cell {rise[0]:.2f} K, "
      f"aged {rise[aged]:.2f} K, largest {rise.max():.2f} K")
print(f"neglected, slow polarization +10 mOhm: cell heat {100*(q_slow/q_cell-1):+.1f} %, "
      f"end voltage {h_slow[-1][0]-hist[-1][0]:+.4f} V")
print(f"neglected, R(T) with 0.2 eV, adiabatic: cell heat {100*(q_warm/q_cell-1):+.1f} %, "
      f"end voltage {h_warm[-1][0]-hist[-1][0]:+.4f} V")
print(f"  with R(T): first-cell rise {rise_warm[0]:.2f} K, aged-cell rise {rise_warm[aged]:.2f} K")
print(f"neglected, entropic heat at 0.1 mV/K and {i_mean:.0f} A: {entropic:.3f} W "
      f"against Joule {R_FRESH*i_mean**2:.3f} W")
print(f"neglected, charge-transfer nonlinearity (5 mOhm part): {100*ct_drop:.1f} % of that part")
print(f"large pack 96 x 40: {big.n_nodes-1} unknowns, {big_nnz} nonzeros, "
      f"{big_nnz/(big.n_nodes-1):.2f} per row")
print(f"large pack at 200 A: load {b_out/1e3:.3f} kW, heat {b_heat/1e3:.3f} kW, "
      f"node defect {big_kcl:.1e} A")
print("tests ok")
```

Output:

```
pair: emfs 4.0, 3.9 V; R 20, 30 mOhm; load 5 A
pair: voltage 3.9000 V, currents 5.0000, 0.0000 A
pair: source, heat, load power 20.000, 0.500, 19.500 W
random trees: largest voltage error 7.6e-13 V
pack: 4 series x 6 parallel, 54 nodes, 73 branches, 20 loops
R fresh, aged, weld, strip: 25.0, 50.0, 0.20, 0.20 mOhm
copper strip 22 x 10 x 0.2 mm: 0.187 mOhm
capacity fresh, aged: 5.0, 4.0 Ah; load 30 A
start charge normal, low cell: 0.90, 0.80; OCV 4.1250, 4.0500 V
null vectors: whole pack 1, cut pack 2
nodal minus loop currents, largest: 7.5e-11 A
start: source 494.8081 W, heat 16.1840 W, load 478.6241 W
start: largest strip current 24.644 A, its heat 0.1215 W
rest: low-cell current -2.4420 A (ideal plates -2.4802 A), heat 0.1831 W
identical cells, current spread: diagonal terminals 0.5644 A, same side 0.5644 A
step error in charge at 600 s: dt 60 s 2.44e-05, dt 30 s 6.10e-06, ratio 4.003
one 6 s step at charge 0.15: energy defect -3.1121e-03 J, law -3.0856e-03 J
explicit step limit at slope 0.75 V: 1210.8 s
at 1.2 x limit, current growth over 39 steps: explicit 3.1e+05, second-order 3.8e-11
discharge: step 30 s, 80 steps
time s | pack V | aged A | neighbour A | low A
     0 | 15.9541 | 2.7517 | 5.4537 | 2.5590
   600 | 15.4479 | 3.4153 | 5.3180 | 4.0822
  1200 | 14.9425 | 3.7614 | 5.2478 | 4.6545
  1800 | 14.4370 | 3.9451 | 5.2108 | 4.8693
  2400 | 13.9107 | 4.1473 | 5.1697 | 4.9455
capacity share of aged cell: 4.1379 A
end charge: aged 0.2911, neighbour 0.1973, low 0.2150, first cell 0.2216
energy: stored drop 1114.3729 kJ, delivered 1075.7694 kJ
energy: cell heat 37.0074 kJ, link heat 1.5967 kJ, gap -5.37e-01 J
charge through each group: 20.0000 Ah; worst node current defect 9.2e-11 A
adiabatic rise (70 J/K per cell): first cell 22.20 K, aged 23.10 K, largest 23.82 K
neglected, slow polarization +10 mOhm: cell heat +39.1 %, end voltage -0.1999 V
neglected, R(T) with 0.2 eV, adiabatic: cell heat -20.2 %, end voltage +0.1812 V
  with R(T): first-cell rise 17.76 K, aged-cell rise 19.41 K
neglected, entropic heat at 0.1 mV/K and 5 A: 0.149 W against Joule 0.625 W
neglected, charge-transfer nonlinearity (5 mOhm part): 3.6 % of that part
large pack 96 x 40: 7719 unknowns, 30641 nonzeros, 3.97 per row
large pack at 200 A: load 76.282 kW, heat 2.577 kW, node defect 5.4e-08 A
tests ok
```
